# Preisach ferroelectric hysteresis with a stack of voltage turning points: a numerical check

```python
"""
Preisach ferroelectric with a stack of voltage turning points.

Result under test: for relays that switch up at v >= a and down at v <= b (b < a),
started from negative saturation, the polarization is
    P = -Ps + 2 * sum_k sign(s_k - s_{k-1}) * E(larger, smaller),
where s_0 = -infinity, s_1, ..., s_n are the surviving nested extrema, s_n is the
present voltage, and E(x, y) is the relay weight in y <= b <= a <= x.
Consequences tested: minor-loop closure, return-point memory, deletion of extrema.

Symbols: Ps saturation polarization, vc centre of the up thresholds (-vc for the
down thresholds), width logistic width of both threshold distributions.
Units: V, uC/cm2, uF/cm2 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)
INF = float("inf")


def advance(stack, v):
    """Move the present voltage (last entry) monotonically to v, in place."""
    if v == stack[-1]:
        return stack
    rising = v > stack[-1]
    if len(stack) > 1 and (stack[-1] > stack[-2]) == rising:
        stack.pop()                      # the old end was not a turning point
    while len(stack) > 1 and (v >= stack[-2] if rising else v <= stack[-2]):
        del stack[-2:]                   # the excursion overtakes a nested pair
    stack.append(v)
    return stack


def polarization(stack, everett, saturation):
    total = -saturation
    for old, new in zip(stack[:-1], stack[1:]):
        total += 2 * (1 if new > old else -1) * everett(max(old, new), min(old, new))
    return total


def make_everett(vc, width, saturation):
    """Closed-form triangle weight for logistic threshold distributions."""
    h = vc / width
    log_factor = 1 / (4 * np.sinh(h) ** 2)
    tail_factor = 1 / (1 - np.exp(-2 * h))

    def primitive(x):
        log_part = np.logaddexp(x / width, h) - np.logaddexp(x / width, -h)
        return log_factor * log_part - tail_factor * expit((vc - x) / width)

    norm = -primitive(-INF)              # the primitive vanishes at +infinity

    def everett(x, y):
        up_fraction = expit((x - vc) / width) - expit((y - vc) / width)
        inner = primitive(x) - primitive(y) - expit((y + vc) / width) * up_fraction
        return saturation / norm * inner
    return everett


# ---- exact tests on finite relay sets with integer thresholds (many ties) ----
pairs = np.array([(a, b) for a in range(13) for b in range(a)])
up_at, down_at = pairs[:, 0], pairs[:, 1]


def switch(state, v):
    state = np.where(up_at <= v, 1, state)
    return np.where(down_at >= v, -1, state)


random_checks = 0
for trial in range(150):
    relay_weight = rng.integers(1, 50, len(pairs))

    def triangle(x, y):
        return int(relay_weight[(up_at <= x) & (down_at >= y)].sum())

    state, stack = -np.ones(len(pairs), int), [-INF]
    for v in rng.integers(-1, 14, 40):
        state = switch(state, int(v))
        advance(stack, int(v))
        direct = int((relay_weight * state).sum())
        assert direct == polarization(stack, triangle, int(relay_weight.sum()))
        random_checks += 1
    replay = -np.ones(len(pairs), int)
    for v in stack[1:]:
        replay = switch(replay, v)
    assert np.array_equal(replay, state)         # the stack is a complete record
    low, high = sorted(stack[-2:])
    low = int(max(low, -1))
    excursion = state
    for v in rng.integers(low, int(high) + 1, 12):
        excursion = switch(excursion, int(v))
    excursion = switch(excursion, stack[-1])
    assert np.array_equal(excursion, state)      # return-point memory, every relay

long_stack, deepest = [-INF], 1
for v in rng.uniform(-3, 3, 5000):
    advance(long_stack, v)
    deepest = max(deepest, len(long_stack))

# ---- film parameters: rough typical values for hafnium zirconium oxide ----
film_nm, Ps, vc, width, film_permittivity = 10.0, 20.0, 1.2, 0.2, 30.0
everett = make_everett(vc, width, Ps)


def raw_density(a, b):
    return 1 / (np.cosh((a - vc) / (2 * width)) * np.cosh((b + vc) / (2 * width))) ** 2


def triangle_quadrature(x, y):
    return dblquad(lambda b, a: raw_density(a, b), y, x, lambda a: y, lambda a: a,
                   epsabs=1e-9, epsrel=1e-8)[0]


full_weight = triangle_quadrature(5.0, -5.0)
everett_error = 0.0
for x, y in [(1.2, -1.3), (1.0, -1.1), (2.0, 0.3), (0.4, -2.0)]:
    by_quadrature = Ps * triangle_quadrature(x, y) / full_weight
    everett_error = max(everett_error, abs(by_quadrature - everett(x, y)))
assert everett_error < 1e-5

# ---- fine relay grid: rows are up thresholds, columns are down thresholds ----
cell = 0.01
mid = -4 + cell * (np.arange(800) + 0.5)
grid_weight = raw_density(mid[:, None], mid[None, :])
grid_weight = np.tril(grid_weight, -1) + 0.5 * np.diag(np.diag(grid_weight))
grid_weight *= Ps / grid_weight.sum()


def grid_switch(state, v):
    state[mid <= v, :] = 1.0
    state[:, mid >= v] = -1.0
    return state


def relay_trace(history):
    state, values = -np.ones_like(grid_weight), []
    for v in history:
        grid_switch(state, v)
        values.append(float(np.vdot(grid_weight, state)))
    return np.array(values)


def stack_trace(history, everett_function):
    stack, values, records = [-INF], [], []
    for v in history:
        advance(stack, v)
        values.append(float(polarization(stack, everett_function, Ps)))
        records.append(list(stack))
    return np.array(values), records


history = [3.0, -1.3, 1.2, -1.1, 1.0, -1.1, 1.2, 1.4, 3.2]
p_stack, records = stack_trace(history, everett)
p_relay = relay_trace(history)
grid_error = np.abs(p_stack - p_relay).max()
assert grid_error < 0.01                          # midpoint error of the grid
assert abs(p_relay[5] - p_relay[3]) < 1e-9        # the minor loop closes
assert abs(p_relay[6] - p_relay[2]) < 1e-9        # the outer turning point returns
direct_jump = relay_trace([3.0, -1.3, 1.4])[-1]
assert abs(direct_jump - p_relay[7]) < 1e-9       # inner extrema leave no trace

undeleted = p_stack[3] + 2 * everett(1.4, -1.1)
undeleted_error = undeleted - p_stack[7]
assert abs(undeleted - p_relay[7]) > 1.0          # omitting deletion is wrong

too_far = [3.0, -1.3, 1.2, -1.5, 1.2, -1.5, 1.2]
far_stack, far_relay = stack_trace(too_far, everett)[0], relay_trace(too_far)
assert np.abs(far_stack - far_relay).max() < 0.01
assert abs(far_relay[4] - far_relay[2]) > 1.0     # first cycle does not close
assert abs(far_relay[6] - far_relay[4]) < 1e-9    # second cycle closes

loop = [0.5, 1.0, 0.0, -0.6, -1.1]
loop_a = relay_trace([3.0, -1.1] + loop)[1:]
loop_b = relay_trace([1.3, -1.1] + loop)[1:]
loop_offset = loop_a - loop_b
assert np.ptp(loop_offset) < 1e-9 and abs(loop_offset[0]) > 1.0
loop_height = loop_a[2] - loop_a[0]
assert abs(loop_height - 2 * everett(1.0, -1.1)) < 0.01

remanent = stack_trace([3.0, 0.0], everett)[0][-1]
coercive = brentq(lambda v: polarization([-INF, v], everett, Ps), 0.0, 3.0)

# ---- film on a floating metal gate above a larger oxide capacitor ----
oxide_nm, area_ratio, oxide_permittivity = 3.0, 20.0, 3.9
to_uF_cm2 = 100.0                                 # 1 F/m2 = 100 uF/cm2
film_cap = to_uF_cm2 * const.epsilon_0 * film_permittivity / (film_nm * 1e-9)
oxide_cap = to_uF_cm2 * const.epsilon_0 * oxide_permittivity / (oxide_nm * 1e-9)
series_cap = oxide_cap * area_ratio               # referred to the film area


def gate_voltage(v, p):
    return v + (p + film_cap * v) / series_cap


gate_history = [3.5, -1.8, 1.6, -1.3, 1.6, 2.2]
stack, film_v, film_p = [-INF], [], []
for target in gate_history:
    def mismatch(v):
        trial_p = polarization(advance(list(stack), v), everett, Ps)
        return gate_voltage(v, trial_p) - target
    root = brentq(mismatch, -6.0, 6.0, xtol=1e-13)
    advance(stack, root)
    film_v.append(root)
    film_p.append(float(polarization(stack, everett, Ps)))
assert abs(film_v[4] - film_v[2]) < 1e-9 and abs(film_p[4] - film_p[2]) < 1e-7

grid_state, gate_error = -np.ones_like(grid_weight), 0.0
for target, solved in zip(gate_history, film_v):
    lo, hi = -4.0, 4.0
    for _ in range(20):
        trial_v = (lo + hi) / 2
        trial_state = grid_switch(grid_state.copy(), trial_v)
        if gate_voltage(trial_v, np.vdot(grid_weight, trial_state)) >= target:
            hi = trial_v
        else:
            lo = trial_v
    grid_switch(grid_state, hi)
    gate_error = max(gate_error, abs(hi - solved))
assert gate_error < 3 * cell                      # relay rows have finite spacing

# ---- sizes of neglected effects ----
linear_charge = film_cap * 3.0
peak_field = max(history) / film_nm * 10          # V/nm to MV/cm
rough_breakdown = 4.0
ramp_time, attempt_time = 1e-4, 1e-11             # s, rough
vc_fast = vc * np.log(ramp_time / attempt_time) / np.log(ramp_time / 10 / attempt_time)
vc_hot = vc * 300.0 / (const.zero_Celsius + 85.0)
change_fast = np.abs(stack_trace(history, make_everett(vc_fast, width, Ps))[0] - p_stack).max()
change_hot = np.abs(stack_trace(history, make_everett(vc_hot, width, Ps))[0] - p_stack).max()

doping, intrinsic = 1e17, 1e10                    # cm^-3, intrinsic value rough
bending = 2 * const.k * 300 / const.e * np.log(doping / intrinsic)

oxide_drop = gate_history[0] - film_v[0]
oxide_field = oxide_drop / (oxide_nm * 1e-9)      # V/m
barrier_eV, mass_ratio = 3.1, 0.4                 # rough SiO2 tunnelling values
barrier = barrier_eV * const.e
mass = mass_ratio * const.m_e
exponent = 2 * quad(lambda x: np.sqrt(2 * mass * (barrier - const.e * oxide_field * x))
                    / const.hbar, 0, oxide_nm * 1e-9)[0]
prefactor = const.e ** 3 * oxide_field ** 2 / (8 * np.pi * const.h * barrier * mass_ratio)
prefactor /= (1 - np.sqrt(1 - oxide_drop / barrier_eV)) ** 2
tunnel_current = prefactor * np.exp(-exponent) / 1e4     # A/cm2
leak_time = oxide_cap * 1e-6 * oxide_drop / tunnel_current

gate_side_nm, grain_nm = 100.0, 10.0
grains = int(round((gate_side_nm / grain_nm) ** 2))
scatter = np.sqrt((Ps ** 2 - p_stack[2] ** 2) / grains)
sample_up = rng.logistic(vc, width, (4000, grains))
sample_down = rng.logistic(-vc, width, (4000, grains))
sample_state = -np.ones((4000, grains))
for v in history[:3]:
    sample_state[sample_up <= v] = 1
    sample_state[sample_down >= v] = -1
sampled_scatter = np.std(Ps * sample_state.mean(axis=1))
assert abs(sampled_scatter / scatter - 1) < 0.06  # sampling error is about 1 percent

# ---- report ----
print(f"film thickness {film_nm:.1f} nm, relative permittivity {film_permittivity:.0f}")
print(f"Ps {Ps:.1f} uC/cm2, Vc {vc:.2f} V, width {width:.2f} V")
print(f"exact integer-relay comparisons: {random_checks}")
print(f"deepest stack in 5000 random samples: {deepest} entries")
print(f"largest Everett error against quadrature: {everett_error:.1e} uC/cm2")
print(f"Everett weight E(1.0,-1.1): {everett(1.0, -1.1):.4f} uC/cm2")
print(f"remanent polarization after 3 V: {remanent:.3f} uC/cm2")
print(f"coercive voltage of rising major branch: {coercive:.4f} V")
print("V (V) | P stack | P relays (uC/cm2) | stack (V)")
for v, ps_value, pr_value, record in zip(history, p_stack, p_relay, records):
    listed = " ".join(f"{item:g}" for item in record)
    print(f"{v:5.1f} | {ps_value:8.3f} | {pr_value:8.3f} | {listed}")
print(f"largest stack-relay difference: {grid_error:.1e} uC/cm2")
print(f"error at 1.4 V if nothing is deleted: {undeleted_error:.3f} uC/cm2")
print(f"P at 1.2 V before excursion to -1.5 V: {far_stack[2]:.3f} uC/cm2")
print(f"P at 1.2 V after first such cycle: {far_stack[4]:.3f} uC/cm2")
print(f"P at 1.2 V after second such cycle: {far_stack[6]:.3f} uC/cm2")
print(f"loop -1.1 to 1.0 V: height {loop_height:.3f} uC/cm2")
print(f"offset between its two histories: {loop_offset[0]:.3f} uC/cm2")
print(f"oxide {oxide_nm:.1f} nm, permittivity {oxide_permittivity}, area ratio {area_ratio:.0f}")
print(f"film capacitance {film_cap:.3f}, series capacitance {series_cap:.2f} uF/cm2")
print("gate V (V) | film V (V) | P (uC/cm2)")
for g, v, p in zip(gate_history, film_v, film_p):
    print(f"{g:5.1f} | {v:8.4f} | {p:8.3f}")
print(f"largest film-voltage difference from relays: {gate_error:.4f} V")
print(f"linear dielectric charge at 3 V: {linear_charge:.2f} uC/cm2")
print(f"peak film field {peak_field:.1f}, rough breakdown {rough_breakdown:.1f} MV/cm")
print(f"ramp time {ramp_time:.0e} s, rough attempt time {attempt_time:.0e} s")
print(f"ten times faster: Vc {vc_fast:.2f} V, largest P change {change_fast:.1f} uC/cm2")
print(f"at 85 C: Vc {vc_hot:.2f} V, largest P change {change_hot:.1f} uC/cm2")
print(f"silicon bending at inversion, doping {doping:.0e} cm^-3: {bending:.2f} V")
print(f"oxide at gate 3.5 V: drop {oxide_drop:.2f} V, field {oxide_field / 1e8:.2f} MV/cm")
print(f"rough barrier {barrier_eV} eV, mass {mass_ratio} m_e, exponent {exponent:.1f}")
print(f"tunnel current {tunnel_current:.0e} A/cm2, charge loss time {leak_time:.0e} s")
print(f"{grains} grains ({gate_side_nm:.0f} nm film side, {grain_nm:.0f} nm grains)")
print(f"P scatter at 1.2 V: {scatter:.2f}, sampled {sampled_scatter:.2f} uC/cm2")
print("every check passed")
```

Output:

```
film thickness 10.0 nm, relative permittivity 30
Ps 20.0 uC/cm2, Vc 1.20 V, width 0.20 V
exact integer-relay comparisons: 6000
deepest stack in 5000 random samples: 20 entries
largest Everett error against quadrature: 7.0e-08 uC/cm2
Everett weight E(1.0,-1.1): 2.0296 uC/cm2
remanent polarization after 3 V: 19.898 uC/cm2
coercive voltage of rising major branch: 1.2000 V
V (V) | P stack | P relays (uC/cm2) | stack (V)
  3.0 |   19.995 |   19.995 | -inf 3
 -1.3 |   -4.899 |   -4.899 | -inf 3 -1.3
  1.2 |    7.548 |    7.548 | -inf 3 -1.3 1.2
 -1.1 |   -0.001 |   -0.001 | -inf 3 -1.3 1.2 -1.1
  1.0 |    4.059 |    4.058 | -inf 3 -1.3 1.2 -1.1 1
 -1.1 |   -0.001 |   -0.001 | -inf 3 -1.3 1.2 -1.1
  1.2 |    7.548 |    7.548 | -inf 3 -1.3 1.2
  1.4 |   13.301 |   13.302 | -inf 3 -1.3 1.4
  3.2 |   19.998 |   19.998 | -inf 3.2
largest stack-relay difference: 2.5e-04 uC/cm2
error at 1.4 V if nothing is deleted: -2.264 uC/cm2
P at 1.2 V before excursion to -1.5 V: 7.548 uC/cm2
P at 1.2 V after first such cycle: 3.647 uC/cm2
P at 1.2 V after second such cycle: 3.647 uC/cm2
loop -1.1 to 1.0 V: height 4.059 uC/cm2
offset between its two histories: 9.398 uC/cm2
oxide 3.0 nm, permittivity 3.9, area ratio 20
film capacitance 2.656, series capacitance 23.02 uF/cm2
gate V (V) | film V (V) | P (uC/cm2)
  3.5 |   2.3636 |   19.881
 -1.8 |  -1.3438 |   -6.933
  1.6 |   1.1917 |    6.234
 -1.3 |  -1.1107 |   -1.407
  1.6 |   1.1917 |    6.234
  2.2 |   1.4387 |   13.704
largest film-voltage difference from relays: 0.0030 V
linear dielectric charge at 3 V: 7.97 uC/cm2
peak film field 3.2, rough breakdown 4.0 MV/cm
ramp time 1e-04 s, rough attempt time 1e-11 s
ten times faster: Vc 1.40 V, largest P change 9.8 uC/cm2
at 85 C: Vc 1.01 V, largest P change 7.6 uC/cm2
silicon bending at inversion, doping 1e+17 cm^-3: 0.83 V
oxide at gate 3.5 V: drop 1.14 V, field 3.79 MV/cm
rough barrier 3.1 eV, mass 0.4 m_e, exponent 30.9
tunnel current 2e-05 A/cm2, charge loss time 8e-02 s
100 grains (100 nm film side, 10 nm grains)
P scatter at 1.2 V: 1.85, sampled 1.91 uC/cm2
every check passed
```
